# Saturated precursor coverage when a by-product competes for the same sites: test program

```python
# Result under test: precursor A and by-product B adsorb irreversibly on
# identical sites, one site each, starting from an empty surface. If
# r = (rate of B per free site)/(rate of A per free site) is constant,
# the saturated precursor coverage is 1/(1+r).
# Symbols: k_a, k_b rates per free site (1/s); k_d desorption rate of B (1/s);
# s_a, s_b sticking coefficients on a free site; p pressure; m molecular mass.
# Example: TiCl4 (A) and HCl (B) in TiO2 deposition, rough parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

TORR = const.torr
temperature = 473.0                 # K
p_a = 0.05                          # Torr
pulse = 0.2                         # s
s_a, s_b = 0.005, 0.0005
site_density = 1.3e18               # 1/m^2
film_density = 3800.0               # kg/m^3
mass_ti, mass_cl, mass_h, mass_o = 47.867, 35.45, 1.008, 15.999
m_a = (mass_ti + 4 * mass_cl) * const.atomic_mass
m_b = (mass_h + mass_cl) * const.atomic_mass
m_film = (mass_ti + 2 * mass_o) * const.atomic_mass
attempt = 1.0e13                    # 1/s, desorption prefactor
cycles = 500
kt = const.k * temperature
ratios = (0.10, 0.20)


def saturated(r):
    return 1.0 / (1.0 + r)


def flux_formula(p_torr, m):
    return p_torr * TORR / np.sqrt(2 * np.pi * m * kt)


def flux_integral(p_torr, m):
    """Wall flux as the integral of normal velocity over a Maxwell gas."""
    number_density = p_torr * TORR / kt
    mean = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                0, np.inf)[0]
    return number_density * np.sqrt(kt / m) * mean


def integrate(k_a, k_b, t_end, k_d=0.0, common=None, fading=False):
    """Coverages of A and B from direct integration of the rate equations."""
    def rhs(t, y):
        free = 1.0 - y[0] - y[1]
        f = 1.0 if common is None else common(t)
        g = free if fading else 1.0
        return [k_a * f * free, k_b * f * g * free - k_d * y[1]]
    sol = solve_ivp(rhs, (0, t_end), [0.0, 0.0], method="LSODA",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def pair_coverage(rows, cols, r, seed):
    """Sites covered by A when each A needs two adjacent free sites.
    A molecules arrive at rate 1 and B at rate r per site. Only the first
    arrival at each pair or site matters: a refusal is permanent."""
    rng = np.random.default_rng(seed)
    n = rows * cols
    index = np.arange(n).reshape(rows, cols)
    first, second = [index.ravel()], [np.roll(index, -1, 1).ravel()]
    if rows > 1:
        first.append(index.ravel())
        second.append(np.roll(index, -1, 0).ravel())
    first, second = np.concatenate(first), np.concatenate(second)
    times = rng.exponential(len(first) / n, len(first))
    if r > 0:
        times = np.concatenate([times, rng.exponential(1 / r, n)])
        first = np.concatenate([first, index.ravel()])
        second = np.concatenate([second, index.ravel()])
    order = np.argsort(times)
    taken = bytearray(n)
    pairs = 0
    for i, j in zip(first[order].tolist(), second[order].tolist()):
        if not taken[i] and not taken[j]:
            taken[i] = taken[j] = 1
            pairs += i != j
    return 2 * pairs / n


# Kinetic-gas flux, and by-product pressure needed for each ratio
for p, m in ((p_a, m_a), (0.02, m_b)):
    assert abs(flux_integral(p, m) / flux_formula(p, m) - 1) < 1e-8
k_a = s_a * flux_integral(p_a, m_a) / site_density
p_b = [r * p_a * (s_a / s_b) * np.sqrt(m_b / m_a) for r in ratios]
k_b = [s_b * flux_integral(p, m_b) / site_density for p in p_b]

# Rate equations against the closed forms
rng = np.random.default_rng(7)
final = []
for r, kb in zip(ratios, k_b):
    for t in (0.002, 0.005, 0.010):
        a, b = integrate(k_a, kb, t)
        closed = saturated(r) * (1 - np.exp(-k_a * (1 + r) * t))
        assert abs(a - closed) < 1e-7 and abs(b - r * a) < 1e-7
    a = integrate(k_a, kb, pulse)[0]
    final.append(a)
    assert abs(a - saturated(r)) < 1e-7
    assert abs(integrate(k_a, kb, 2 * pulse)[0] - a) < 1e-7
    ramped = integrate(k_a, kb, pulse,
                       common=lambda t: 1 - np.exp(-t / 0.02))[0]
    assert abs(ramped - saturated(r)) < 1e-7
    n = 1_000_000
    wins = np.mean(rng.exponential(1, n) < rng.exponential(1 / r, n))
    sigma = np.sqrt(saturated(r) * (1 - saturated(r)) / n)
    assert abs(wins - saturated(r)) < 5 * sigma
r1, r2 = ratios
drop = final[0] - final[1]
assert abs(drop - (r2 - r1) / ((1 + r1) * (1 + r2))) < 1e-7
assert abs(drop / final[0] - (r2 - r1) / (1 + r2)) < 1e-7
tangent = (r2 - r1) / (1 + r1) ** 2
assert tangent > drop

# By-product that fades in proportion to the free sites
fading = [integrate(k_a, kb, pulse, fading=True)[0] for kb in k_b]
for r, value in zip(ratios, fading):
    assert abs(value - np.log(1 + r) / r) < 1e-7

# Desorption of the by-product and the barrier that makes it negligible
allowed = 0.001
k_limit = allowed * (1 + r2) ** 2 / (r2 * pulse)
barrier_limit = kt * np.log(attempt / k_limit) / const.e
gain_limit = integrate(k_a, k_b[1], pulse, k_d=k_limit)[0] - final[1]
# the short filling time at the start of the pulse costs a few percent
assert abs(gain_limit / allowed - 1) < 0.08
barriers = (1.5, 1.2)
k_des = [attempt * np.exp(-e * const.e / kt) for e in barriers]
desorbing = [[integrate(k_a, kb, pulse, k_d=kd)[0] for kb in k_b]
             for kd in k_des]

# Precursor that needs two adjacent sites: chain check, then square lattice
for r in (0.0, 0.2):
    exact = 2 * quad(lambda t: np.exp(-(1 + 2 * r) * t - 2 *
                     (1 - np.exp(-(1 + r) * t)) / (1 + r)), 0, np.inf)[0]
    assert abs(pair_coverage(1, 200000, r, 11) - exact) < 0.004
pair_small = [pair_coverage(200, 200, r, 21 + i)
              for i, r in enumerate((0.0,) + ratios)]
pair_large = [pair_coverage(400, 400, r, 31 + i)
              for i, r in enumerate((0.0,) + ratios)]
relative_small = [x / pair_small[0] for x in pair_small[1:]]
relative_large = [x / pair_large[0] for x in pair_large[1:]]
size_shift = max(abs(x - y) for x, y in zip(relative_small, relative_large))
assert size_shift < 0.01            # sampling noise of the smaller lattice

# Growth per cycle; volume per TiO2 checked with a rough anatase cell
volume = m_film / film_density
cell_volume = (0.3785e-9) ** 2 * 0.951e-9 / 4
assert abs(volume / cell_volume - 1) < 0.05
growth_full = site_density * volume * 1e9
growth = [a * growth_full for a in final]

print(f"temperature {temperature:.0f} K; TiCl4 pressure {p_a:.3f} Torr")
print(f"pulse {pulse:.2f} s; sticking TiCl4 {s_a:.4f}, HCl {s_b:.4f}")
print(f"site density {site_density * 1e-18:.2f} per nm^2")
print(f"film density {film_density / 1000:.2f} g/cm^3")
print(f"molecular masses TiCl4 {m_a / const.atomic_mass:.2f} u, "
      f"HCl {m_b / const.atomic_mass:.2f} u")
print(f"sqrt(mass ratio TiCl4/HCl) {np.sqrt(m_a / m_b):.3f}")
print(f"TiCl4 flux {flux_formula(p_a, m_a) * 1e-4:.3e} per cm^2 s")
print(f"TiCl4 rate per free site {k_a:.1f} 1/s")
for i, r in enumerate(ratios):
    total = k_a + k_b[i]
    print(f"--- relative by-product rate r = {r:.2f}")
    print(f"HCl pressure {p_b[i]:.4f} Torr; HCl rate {k_b[i]:.2f} 1/s")
    print(f"time to 99% of saturation {np.log(100) / total * 1e3:.2f} ms")
    print(f"unfilled fraction after pulse {np.exp(-total * pulse):.1e}")
    print(f"precursor coverage, integrated {final[i]:.4f}, "
          f"formula {saturated(r):.4f}")
    print(f"by-product coverage {1 - final[i]:.4f}")
    print(f"growth per cycle {growth[i]:.4f} nm; "
          f"{cycles} cycles {growth[i] * cycles:.2f} nm")
    print(f"coverage if by-product fades with free sites {fading[i]:.4f}")
    for j, e in enumerate(barriers):
        print(f"coverage with desorption barrier {e:.1f} eV "
              f"{desorbing[j][i]:.5f}")
    print(f"two-site precursor, uptake relative to r=0: "
          f"{relative_large[i]:.3f}")
print("--- comparison")
print(f"coverage drop {drop:.4f}; relative loss {100 * drop / final[0]:.2f} %")
print(f"tangent estimate of drop {tangent:.4f}")
print(f"coverages if 10, 20 % were shares of total: {1 - r1:.2f}, {1 - r2:.2f}")
print(f"growth per cycle without by-product {growth_full:.4f} nm")
print(f"thickness without by-product, {cycles} cycles "
      f"{growth_full * cycles:.2f} nm")
print(f"thickness difference between the two cases "
      f"{(growth[0] - growth[1]) * cycles:.2f} nm")
print(f"desorption prefactor {attempt:.0e} 1/s")
print(f"desorption rates at {barriers[0]}, {barriers[1]} eV: "
      f"{k_des[0]:.2e}, {k_des[1]:.2e} 1/s")
print(f"barrier for coverage gain {allowed} at r=0.20: {barrier_limit:.2f} eV")
print(f"integrated gain at that barrier {gain_limit:.5f}")
print(f"two-site coverage of sites at r=0 {pair_large[0]:.3f}")
print(f"two-site lattice 200x200 to 400x400, largest shift {size_shift:.4f}")
print("tests ok")
```

Running it gives:

```
temperature 473 K; TiCl4 pressure 0.050 Torr
pulse 0.20 s; sticking TiCl4 0.0050, HCl 0.0005
site density 1.30 per nm^2
film density 3.80 g/cm^3
molecular masses TiCl4 189.67 u, HCl 36.46 u
sqrt(mass ratio TiCl4/HCl) 2.281
TiCl4 flux 5.864e+18 per cm^2 s
TiCl4 rate per free site 225.5 1/s
--- relative by-product rate r = 0.10
HCl pressure 0.0219 Torr; HCl rate 22.55 1/s
time to 99% of saturation 18.56 ms
unfilled fraction after pulse 2.8e-22
precursor coverage, integrated 0.9091, formula 0.9091
by-product coverage 0.0909
growth per cycle 0.0412 nm; 500 cycles 20.62 nm
coverage if by-product fades with free sites 0.9531
coverage with desorption barrier 1.5 eV 0.90911
coverage with desorption barrier 1.2 eV 0.93167
two-site precursor, uptake relative to r=0: 0.897
--- relative by-product rate r = 0.20
HCl pressure 0.0438 Torr; HCl rate 45.11 1/s
time to 99% of saturation 17.02 ms
unfilled fraction after pulse 3.1e-24
precursor coverage, integrated 0.8333, formula 0.8333
by-product coverage 0.1667
growth per cycle 0.0378 nm; 500 cycles 18.90 nm
coverage if by-product fades with free sites 0.9116
coverage with desorption barrier 1.5 eV 0.83336
coverage with desorption barrier 1.2 eV 0.87181
two-site precursor, uptake relative to r=0: 0.818
--- comparison
coverage drop 0.0758; relative loss 8.33 %
tangent estimate of drop 0.0826
coverages if 10, 20 % were shares of total: 0.90, 0.80
growth per cycle without by-product 0.0454 nm
thickness without by-product, 500 cycles 22.68 nm
thickness difference between the two cases 1.72 nm
desorption prefactor 1e+13 1/s
desorption rates at 1.5, 1.2 eV: 1.04e-03, 1.64e+00 1/s
barrier for coverage gain 0.001 at r=0.20: 1.36 eV
integrated gain at that barrier 0.00096
two-site coverage of sites at r=0 0.908
two-site lattice 200x200 to 400x400, largest shift 0.0007
tests ok
```
